# Elastic relaxation of alternating stress domains on a flat Si(001) surface

On the reconstructed (001) surface of silicon the atoms of the top layer pair into dimers, and all dimer bonds on one terrace point along the same $\langle 110\rangle$ direction. The diamond lattice turns this direction by 90° from one atomic layer to the next, so terraces separated by a single-height step carry the $2\times1$ and the $1\times2$ pattern in turn. The surface stress of such a terrace is anisotropic, with one value $\sigma_\parallel$ along the dimer bond and another, $\sigma_\perp$, across it. Where two orientations meet, the pulls from the two sides do not balance, and the crystal underneath relaxes. A wall costs a local energy and the relaxation returns energy, and the question is which spacing of walls, if any, lowers the energy of a surface that is flat on average. The optimal spacing derived below is exponential in a ratio $C_1/C_2$, with $C_1$ the local energy per unit length of wall. Here $C_2$ is an energy per unit length of wall, built from the stress jump and an elastic compliance, and is not itself a modulus. The exponential length is the width of a domain, and the period is twice that. Energies are in eV and lengths in Å.

Take $x$ along $[110]$, $y$ along $[\bar110]$, $z$ along $[001]$, with a linear elastic crystal in $z<0$ and straight walls along $y$. The pattern has period $L=2l$ and two walls per period. In a fraction $p$ of the period $\sigma_{xx}$ is larger by $F_0=|\sigma_\parallel-\sigma_\perp|$ than in the rest. On a surface flat on average an up-step is followed by a down-step. The two steps bound the same upper terrace and are parallel, so they are of the same type and have the same local energy $C_1>0$ per length. The step height is ignored in the elastic problem, the surface stress is taken independent of strain, and the temperature is zero.

Surface stress is defined so that a strain $\varepsilon_{ij}$ changes the energy per area by $\sigma_{ij}\varepsilon_{ij}$. Nothing depends on $y$, so $\varepsilon_{yy}=0$ and the alternating $\sigma_{yy}$ drops out; $\sigma_{xy}=0$ because the mirror planes of the dimer rows contain $x$ and $y$. Per unit length along $y$, over one period,

$$E[u]=\int\sigma_{xx}\,\partial_xu_x\,dx+E_{\rm bulk}[u]=-\int f\,u_x\,dx+E_{\rm bulk}[u],\qquad f=\partial_x\sigma_{xx},$$

where the boundary term of the integration by parts vanishes by periodicity. The force density $f$ is concentrated at the walls, with total force $+F_0$ where $\sigma_{xx}$ rises and $-F_0$ where it falls. These are the force monopoles. With bulk stress $\tau_{ij}$ and outward normal $+z$, the variation of $E_{\rm bulk}$ is $-\int\partial_j\tau_{ij}\,\delta u_i\,dx\,dz+\int\tau_{iz}\,\delta u_i\,dx$. Stationarity gives $\partial_j\tau_{ij}=0$ inside, and $\tau_{xz}=f$, $\tau_{yz}=\tau_{zz}=0$ at $z=0$. The first term of $E$ is linear in $u$ and the second quadratic, so $E[\lambda u]=-\lambda\int fu_x+\lambda^2E_{\rm bulk}$. At the solution the derivative vanishes at $\lambda=1$, which gives $2E_{\rm bulk}=\int fu_x$ and

$$E_{\min}=-\tfrac12\int f\,u_x\,dx=-E_{\rm bulk}\le0 .$$

Only $u_x$ at the surface is needed. The surface also moves along $z$, but no normal force acts.

The cubic elastic tensor is $C_{ijkl}=c_{12}\delta_{ij}\delta_{kl}+c_{44}(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})+H\sum_a e^a_ie^a_je^a_ke^a_l$, with $H=c_{11}-c_{12}-2c_{44}$ and $e^a$ the cube axes. The first two terms are isotropic, and the last is a sum over $a$ of products of four direction cosines. For $xxxx$ the sum is $\tfrac14+\tfrac14=\tfrac12$, for $zzzz$ it is 1, and it vanishes when $z$ appears together with $x$ or $y$, because no cube axis has a component along both. Hence

$$c'_{11}=\tfrac12(c_{11}+c_{12})+c_{44},\qquad c'_{33}=c_{11},\qquad c'_{13}=c_{12},\qquad c'_{55}=c_{44}.$$

A component with a single index $y$ vanishes: $xxxy$ gives $\tfrac14-\tfrac14=0$, the others contain $z$, and the isotropic terms need indices in pairs. So $u_y$ is not driven and the problem is one of plane strain. Inverting the $xz$ block, with $\gamma=\partial_zu_x+\partial_xu_z$,

$$\varepsilon_{xx}=s_{11}\tau_{xx}+s_{13}\tau_{zz},\qquad \varepsilon_{zz}=s_{13}\tau_{xx}+s_{33}\tau_{zz},\qquad\gamma=s_{55}\tau_{xz},$$

where $s_{11}=c'_{33}/D$, $s_{33}=c'_{11}/D$, $s_{13}=-c'_{13}/D$, $D=c'_{11}c'_{33}-c'^2_{13}$ and $s_{55}=1/c_{44}$.

Equilibrium holds identically if the stress derives from an Airy function, $\tau_{xx}=\partial_z^2\phi$, $\tau_{zz}=\partial_x^2\phi$, $\tau_{xz}=-\partial_x\partial_z\phi$. Strains that come from a displacement satisfy $\partial_z^2\varepsilon_{xx}+\partial_x^2\varepsilon_{zz}=\partial_x\partial_z\gamma$, as substitution of their definitions shows. In terms of $\phi$ this reads $s_{11}\partial_z^4\phi+(2s_{13}+s_{55})\partial_x^2\partial_z^2\phi+s_{33}\partial_x^4\phi=0$. For $\phi\propto e^{iqx}e^{\beta|q|z}$, with $\partial_x^2\to-q^2$ and $\partial_z^2\to\beta^2q^2$,

$$s_{11}\beta^4-(2s_{13}+s_{55})\beta^2+s_{33}=0 .$$

No root is purely imaginary. For $\beta=ik$ the left side is $s_{11}k^4+2s_{13}k^2+s_{33}+s_{55}k^2$, twice the energy density of the stress $(\tau_{xx},\tau_{zz},\tau_{xz})=(k^2,1,k)$, which is positive in a stable crystal. The roots come in pairs $\pm\beta$, so two of them, $\beta_1$ and $\beta_2$, have positive real part and decay into $z<0$. They are either both real or complex conjugates, so their product is positive: $\beta_1\beta_2=\sqrt{s_{33}/s_{11}}$, while $\beta_1^2+\beta_2^2=(2s_{13}+s_{55})/s_{11}$. The condition $\tau_{zz}=-q^2\phi=0$ at the surface fixes $\phi=B\,e^{iqx}(e^{\beta_1|q|z}-e^{\beta_2|q|z})$. At $z=0$ the amplitudes are

$$\tau_{xz}=-iq|q|B(\beta_1-\beta_2)=f_q,\qquad \tau_{xx}=q^2B(\beta_1-\beta_2)(\beta_1+\beta_2),\qquad iq\,u_q=\varepsilon_{xx}=s_{11}\tau_{xx}.$$

Eliminating $B(\beta_1-\beta_2)=f_q/(-iq|q|)$, and using $iq\cdot(-iq)=q^2$,

$$u_q=\frac{A}{|q|}f_q,\qquad A=s_{11}(\beta_1+\beta_2)=\sqrt{s_{11}\left[2s_{13}+s_{55}+2\sqrt{s_{11}s_{33}}\right]},$$

where $(\beta_1+\beta_2)^2=\beta_1^2+\beta_2^2+2\beta_1\beta_2$ was used. For an isotropic solid with Lamé constants $\lambda,\mu$ one has $D=4\mu(\lambda+\mu)$ and $\nu=\lambda/[2(\lambda+\mu)]$, so $s_{11}=s_{33}=(1-\nu)/2\mu$, $s_{13}=-\nu/2\mu$, $s_{55}=1/\mu$. Then $2s_{13}+s_{55}=2s_{11}$, the roots merge at $\beta=1$, and since $A$ is continuous in the compliances, $A=2s_{11}=(1-\nu)/\mu$. The factor $1/|q|$ expresses the absence of any length in a half-space: a wave strains a layer of depth of order $1/|q|$, and the longer the wave the softer the response.

The real-space kernel $G(x)=\int\frac{dq}{2\pi}\frac{A}{|q|}e^{iqx}$ diverges at small $q$ by a constant, which cancels because the forces sum to zero. At large $q$ the self-energy of a sharp force diverges, so each wall force is given a profile $\rho$ of unit area. The Lorentzian $\rho=a/[\pi(x^2+a^2)]$ has the transform $e^{-|q|a}$. The energy contains the force twice, so the kernel between two walls carries $e^{-b|q|}$ with $b=2a$:

$$G_b(x)-G_b(0)=\frac A\pi\int_0^\infty\frac{\cos qx-1}{q}e^{-bq}dq=-\frac{A}{2\pi}\ln\left(1+\frac{x^2}{b^2}\right).$$

The integral follows from its $x$ derivative, $-\int_0^\infty\sin(qx)e^{-bq}dq=-x/(x^2+b^2)$, and from its vanishing at $x=0$. With the constant chosen so that $G_b=-(A/2\pi)\ln(x^2+b^2)$, the point kernel is $-(A/\pi)\ln|x|$, and $G_b$ tends to it at large $x$. Two opposite monopoles a distance $w$ apart have the energy per length

$$E_{\rm pair}=-\tfrac12F_0^2\left[2G_b(0)-2G_b(w)\right]=-C_2\ln\left(1+\frac{w^2}{4a^2}\right)\simeq-2C_2\ln\frac{w}{2a},\qquad C_2=\frac{AF_0^2}{2\pi}.$$

The relaxation energy grows without bound as the walls separate, while their cost $2C_1$ is fixed. For a general profile the terms between distant walls tend to the point kernel, and the shape survives only in the self term $-(A/\pi)\iint\rho(x)\rho(x')\ln|x-x'|\,dx\,dx'$. The Lorentzian value of this term is $G_b(0)=-(A/\pi)\ln2a$, so any profile is assigned the cutoff

$$\ln 2a=\iint\rho(x)\rho(x')\ln|x-x'|\,dx\,dx' .$$

For a Gaussian of standard deviation $s$, the difference $x-x'$ is $\sqrt2\,sZ$ with $Z$ standard normal. From $\langle|Z|^t\rangle=2^{t/2}\Gamma(\frac{1+t}2)/\Gamma(\frac12)$, the derivative at $t=0$ is $\langle\ln|Z|\rangle=\frac12\ln2+\frac12\psi(\frac12)=-\frac12(\gamma_E+\ln2)$, because $\psi(\frac12)=-\gamma_E-2\ln2$ with $\gamma_E$ Euler's constant. Thus $\ln2a=\ln s-\gamma_E/2$, or $a=(s/2)e^{-\gamma_E/2}=0.375\,s$.

For the periodic array let $\sigma_{xx}$ rise at $x=0$ and fall at $x=pL$, repeated with period $L$. With $q_n=2\pi n/L$ the Fourier coefficients of the force for Lorentzian walls are $f_n=(F_0/L)(1-e^{-2\pi inp})e^{-|q_n|a}$, with $f_0=0$ and $|f_n|^2=(4F_0^2/L^2)\sin^2(\pi np)\,r^{|n|}$, where $r=e^{-4\pi a/L}=e^{-2\pi a/l}$. By Parseval's theorem the energy per area is $-\frac12\sum_{n\neq0}A|f_n|^2/|q_n|$. The terms $n$ and $-n$ are equal, which cancels the factor $\frac12$:

$$e_{\rm el}=-A\sum_{n\ge1}\frac{4F_0^2}{L^2}\frac{L}{2\pi n}\sin^2(\pi np)\,r^n=-\frac{2C_2}{l}\sum_{n\ge1}\frac{\sin^2(\pi np)}{n}r^n .$$

Write $\sin^2(\pi np)=\frac12(1-\cos n\theta)$ with $\theta=2\pi p$, and use $\sum r^n/n=-\ln(1-r)$ and $\sum r^n\cos(n\theta)/n=-{\rm Re}\ln(1-re^{i\theta})=-\frac12\ln(1-2r\cos\theta+r^2)$. The sum is $\frac14\ln[(1-2r\cos\theta+r^2)/(1-r)^2]$. The numerator equals $(1-r)^2+4r\sin^2\pi p$, and $(1-r)^2/4r=\sinh^2(\pi a/l)$. Therefore, exactly for this profile,

$$e_{\rm el}=-\frac{C_2}{2l}\ln\left[1+\frac{\sin^2\pi p}{\sinh^2(\pi a/l)}\right].$$

For $p\to0$ at fixed $w=2pl$ and $l\to\infty$ the ratio tends to $w^2/4a^2$, and $Le_{\rm el}$ reproduces $E_{\rm pair}$. When both domains are wide compared with $a$, the 1 is negligible and $\sinh$ equals its argument. Two walls in a length $2l$ cost $C_1/l$ per area, so relative to a surface without walls

$$e(l,p)=\frac1l\left[C_1-C_2\ln\frac{l\sin\pi p}{\pi a}\right].$$

This form holds for any profile narrow compared with both domains, with $a$ defined as above. The first correction depends on the profile. At $p=\frac12$ the Lorentzian result is $-(C_2/l)\ln\coth x$ with $x=\pi a/l$, since $1+1/\sinh^2x=\coth^2x$, and $\tanh x=x(1-x^2/3+\dots)$ gives $\ln\coth x=-\ln x+x^2/3+\dots$. For Gaussian walls the energy per wall is $-\frac12F_0^2\sum_n(-1)^nG(nl)=C_2\sum_n(-1)^n\langle\ln|nl-t|\rangle$, where $t$ has variance $2s^2$ and $\langle\ln|nl-t|\rangle\simeq\ln|nl|-s^2/n^2l^2$ for $n\ne0$. With $\sum_{n\ge1}(-1)^n/n^2=-\pi^2/12$, taken for both signs of $n$, the logarithm that multiplies $-C_2$ changes by $-\pi^2s^2/6l^2$, opposite in sign to the Lorentzian $+\pi^2a^2/3l^2$.

At fixed $p$, differentiating the prefactor and the logarithm gives

$$\frac{\partial e}{\partial l}=-\frac{1}{l^2}\left[C_1-C_2\ln\frac{l\sin\pi p}{\pi a}+C_2\right]=0\quad\Rightarrow\quad l^*(p)=\frac{l_0}{\sin\pi p},\qquad l_0=\pi a\,e^{1+C_1/C_2}.$$

With $y=\ln l$ one has $e'=-e-C_2e^{-y}$ and $e''=-e'+C_2e^{-y}$, which is $C_2/l>0$ at the stationary point, so it is a minimum. There $C_1-C_2\ln(\dots)=-C_2$, and $e=-C_2/l^*=-C_2\sin(\pi p)/l_0$. This is lowest at $p=\frac12$. The two domains have equal width $l_0$, the period is $2l_0$, and $e_{\min}=-C_2/l_0$. The energy is negative however large $C_1$ is, so within this model a single-domain surface of unlimited extent is not the state of lowest energy. For $C_1>0$ it is still metastable: by $E_{\rm pair}$ and the wall cost $2C_1$, an isolated stripe lowers the energy only when it is wider than $2a\sqrt{e^{2C_1/C_2}-1}$. A large $C_1/C_2$ makes the width exponentially large and the gain exponentially small, and a terrace narrow compared with $l_0$ has no room for the pattern. The comparison covers straight stripes only, and other patterns are not ranked here.

The replacement $a\to\lambda a$, $C_1\to C_1-C_2\ln\lambda$ leaves $e(l,p)$ unchanged. The division of short-range energy between $C_1$ and the elastic self-energy is therefore a convention, and only $a\,e^{C_1/C_2}$ has meaning. A step energy inserted in the exponent must have been extracted with the same $a$. For $C_1>0$ one has $l_0>\pi e\,a$, and the error of the logarithmic form can be found for Lorentzian walls. With $c=C_1/C_2$, $e=(C_2/\pi a)\,x\,[c+\ln x-x^2/3]$, and $de/dx=0$ gives $c+1+\ln x-x^2=0$, so $x=x_0e^{x^2}$ with $x_0=e^{-1-c}$ and

$$l/l_0=e^{-x^2}=1-e^{-2(1+C_1/C_2)}+\dots$$

For $C_1<0$ the Lorentzian energy at $p=\frac12$ tends to $-\infty$ as $l\to0$, so a stationary point is at best a local minimum, and for $C_1/C_2$ below about $-0.28$ there is none. The continuum description then no longer selects a spacing. Since $C_2\propto F_0^2$, at fixed $C_1$ and $a$ the sensitivity is $d\ln l_0/d\ln F_0=-2C_1/C_2$, and likewise $d\ln l_0/d\ln A=-C_1/C_2$. Because $C_1/C_2$ shifts by $-\ln\lambda$ under the rescaling above, these slopes depend on the cutoff as well: they describe an error in $F_0$ or $A$ with $C_1$ held fixed at the stated $a$.

The neglected effects enter as follows. A step also carries force dipoles, whose transform has one more power of $q$ than that of a monopole. Their interactions with other walls fall off at least as $1/l$ (with monopoles) and $1/l^2$ (with dipoles) per wall length, and their self terms are constants that belong to $C_1$. A surface modulus $S$ adds a stiffness $Sq^2$ to the bulk stiffness $|q|/A$, a relative change $SA|q|$ that vanishes for long waves and at short waves again changes only $a\,e^{C_1/C_2}$, to leading order in $SA/l$. At finite temperature steps meander, and $C_1$ has to be read as a free energy as long as the wandering is small compared with $l$. On a surface miscut towards a $\langle110\rangle$ direction that carries only descending single-height steps, the two step types alternate and the miscut angle fixes the mean spacing $l$. In a periodic pattern with two steps per period only $p$ can then adjust.

A uniform strain imposed on the substrate selects between the domains. Its stress has no traction on the free surface and does no net work on a periodic, decaying displacement, so the relaxation energy is unchanged. The two domains have $\sigma_{xx}$ and $\sigma_{yy}$ exchanged, so their energies per area differ by $F_0\varepsilon$ with $\varepsilon=\varepsilon_{xx}-\varepsilon_{yy}$, the domain with the larger $\sigma_{xx}$ lying higher for $\varepsilon>0$. The added term $F_0\varepsilon(p-\frac12)$ does not depend on $l$, so $l^*(p)$ stands, and

$$e(p)=-\frac{C_2}{l_0}\sin\pi p+F_0\varepsilon\left(p-\tfrac12\right),\qquad \frac{de}{dp}=0\ \Rightarrow\ \cos\pi p=\frac{\varepsilon}{\varepsilon_c},\qquad\varepsilon_c=\frac{\pi C_2}{F_0l_0}.$$

The function $-\sin\pi p$ is convex on $0<p<1$, so this is the minimum. The mean width $l_0/\sqrt{1-\varepsilon^2/\varepsilon_c^2}$ diverges at $\varepsilon_c$. Relative to the favoured single domain, $p=0$, the energy is $F_0\varepsilon p-(C_2/l_0)\sin\pi p>p\,(F_0\varepsilon-\pi C_2/l_0)$, because $\sin\pi p<\pi p$, and this is not negative for $\varepsilon\ge\varepsilon_c$, where the single domain wins. The minority width $2pl^*=2pl_0/\sin\pi p$ tends to $2l_0/\pi$ as $p\to0$, so the logarithmic form stays valid down to this limit when $l_0\gg a$. An isolated stripe gives the same threshold. Its energy $2C_1-2C_2\ln(w/2a)+F_0\varepsilon w$ is stationary at $F_0\varepsilon w=2C_2$, and it vanishes there when $\ln(w/2a)=1+C_1/C_2$, that is at $w=2l_0/\pi$ and $\varepsilon=2C_2/F_0w=\varepsilon_c$.

For numbers take round model parameters of the rough size met for silicon, which are not measured values: $c_{11}=1.0$, $c_{12}=0.4$, $c_{44}=0.5$ eV/Å$^3$, $F_0=0.1$ eV/Å$^2$, $a=4$ Å, with a chosen wall energy $C_1=10$ meV/Å. Intermediate values are carried at full precision and shown rounded. The rotated constants are $c'_{11}=0.7+0.5=1.2$, $c'_{33}=1.0$, $c'_{13}=0.4$, $c'_{55}=0.5$ eV/Å$^3$. Dividing by $D=1.2\times1.0-0.4^2$ gives $s_{11}=0.9615$, $s_{33}=1.1538$, $s_{13}=-0.3846$, and $s_{55}=2.0000$, all in Å$^3$/eV. The quartic has the decaying roots $\beta=0.9315\pm0.4772\,i$, so the decay with depth carries an oscillation, but a strongly damped one: over one full oscillation the exponentials fall by $e^{-2\pi\times0.9315/0.4772}\approx5\times10^{-6}$. Further,

$$\beta_1+\beta_2=\sqrt{\frac{2.0000-2\times0.3846}{0.9615}+2\sqrt{\frac{1.1538}{0.9615}}}=1.863,\qquad A=0.9615\times1.863=1.791\ \text{Å}^3/\text{eV}.$$

Then $C_2=1.791\times0.1^2/2\pi=2.851$ meV/Å (4.57 pJ/m), $C_1/C_2=3.5075$, and

$$l_0=12.566\ \text{Å}\times e^{1+3.5075}=12.566\ \text{Å}\times90.69=1140\ \text{Å},$$

or 114 nm, with period 2279 Å (228 nm). The convention-free length is $a\,e^{C_1/C_2}=133.5$ Å. At $l_0$ the walls cost $C_1/l_0=8.775$ μeV/Å$^2$ and the relaxation contributes $-11.276$ μeV/Å$^2$, leaving $-2.50$ μeV/Å$^2$, which is $-C_2/l_0$. Summing the Lorentzian Fourier series term by term and minimising over $\ln l$ by a bounded one-dimensional search puts the minimum at 1139.52 Å against $l_0=1139.66$ Å. The shift relative to $l_0$ is $-1.2\times10^{-4}$, the value of $-e^{-2(1+C_1/C_2)}$, and the extra digits serve only to display it.

The critical strain is $\varepsilon_c=\pi\times2.851\times10^{-3}/(0.1\times1139.7)=7.86\times10^{-5}$, where the minority stripe has width $2\times1139.7/\pi=726$ Å. At $\varepsilon_c/2=3.93\times10^{-5}$, $\cos\pi p=\frac12$ gives $p=\frac13$ and $l=1139.7/\sin(\pi/3)=1316$ Å.

With $C_1/C_2\approx3.5$ and $C_1$ held fixed at $a=4$ Å, the exponent makes $l_0$ far less certain than $F_0$ and $A$. The logarithmic slope is $-2\times3.5075=-7.0$. Lowering $F_0$ to 0.09 eV/Å$^2$ gives $C_2=2.309$ meV/Å and $l_0=12.566\,e^{1+10/2.309}\approx2590$ Å, and raising it to 0.11 eV/Å$^2$ gives $C_2=3.450$ meV/Å and $l_0=620$ Å. Replacing the cubic crystal by its Voigt average, $\mu=(c_{11}-c_{12}+3c_{44})/5=0.420$ and $K=(c_{11}+2c_{12})/3=0.600$ eV/Å$^3$ with $\nu=(3K-2\mu)/[2(3K+\mu)]=0.2162$, gives $A=(1-0.2162)/0.420=1.866$ Å$^3$/eV, 4.2 % above the cubic value. The ratio $C_1/C_2$ falls to 3.3669 and $l_0$ to 990 Å, lower by the factor $e^{3.3669-3.5075}=0.869$. With $F_0$ known to ten per cent and $C_1/C_2$ of this size, the width is fixed only within a factor of about two.

Numerical values quoted here were computed with a short program.
